Band-Lineup Steps at Interfaces with Zero Net Charge

**Q:** I am analysing capacitance–voltage data from two gate stacks: silicon, SiO2, HfO2, metal. They differ in that one has some lanthanum at the SiO2/HfO2 interface. The flat-band voltages differ by a few tenths of a volt, and a colleague blames an interface dipole. I don't see how. A dipole layer has no net charge, so by Gauss's law it makes no field outside itself. With no field on either side, the bands are flat on both sides and must line up as they did before.

**A:** Everything up to "flat on both sides" is right. The last inference fails. Two flat lines can lie at different heights. Gauss's law compares the field on the two sides; the lineup depends on the potential, which is the integral of the field along the path, including the part inside the layer.

**Q:** But the layer is a fraction of a nanometre thick. Surely that part is negligible?

**A:** A short path with a large field can give a finite integral, so let us calculate it. Let z run from the silicon towards the gate, let V be the electrostatic potential, and let E = −dV/dz be the field along z. I average the charge density over planes parallel to the interface and call the result ρ(z). If the permittivity ε depends on z at most, and the structure repeats laterally, the lateral derivatives in Poisson's equation integrate to zero over a repeat cell. What remains is

d(εE)/dz = ρ(z).

Take ε uniform for now, and let ρ be the charge you place in the medium, with the medium's own response contained in ε. Assume that ρ is confined to the interface region and that there is no field on its left. One integration gives

εE(z) = Q(z), where Q(z) = ∫_{−∞}^{z} ρ(z′) dz′.

Q(z) is the charge per area to the left of z. Beyond the layer it equals the net charge σ. If σ = 0, the field vanishes there, as you said.

**Q:** Agreed. And the second integration?

**A:** With V_L the constant potential on the left,

V(z) − V_L = −(1/ε) ∫_{−∞}^{z} Q(z′) dz′.

Integrate by parts, using dQ/dz′ = ρ:

∫_{−∞}^{z} Q dz′ = [z′Q(z′)]_{−∞}^{z} − ∫_{−∞}^{z} z′ρ(z′) dz′.

At the lower limit the bracket is zero, because Q vanishes to the left of all the charge. If z lies to the right of all the charge, then Q(z) = σ, and the last integral is the complete first moment

p = ∫ zρ(z) dz.

Therefore, to the right of the layer,

V(z) = V_L − (σz − p)/ε.  (1)

The net charge sets the slope and the first moment sets the offset. They are separate properties of ρ. For σ = 0 the slope vanishes and the offset remains:

ΔV = V_R − V_L = p/ε.  (2)

The sign is easy to check. If the positive charge is on the right, p > 0, the inner field points left, and the potential rises to the right.

**Q:** The moment contains z. If I move the origin, do I get another step?

**A:** Not for a neutral layer. Measure positions from a new origin at z = a. Then

p′ = ∫ (z − a)ρ dz = p − aσ,

which equals p when σ = 0. For a charged layer p does depend on the origin, and so does the σz term; the two changes cancel in (1). But a charged layer has no constant potential on its right, so there is no single number to call its step. Neutrality is what makes the step well defined. It does not make it zero.

**Q:** Then does every neutral layer with some internal structure produce a step?

**A:** No, that would be the opposite error. Take three thin sheets with charges per area −Ne, +2Ne and −Ne at z = 0, d and 2d, where e is the elementary charge and N a number per area. The net charge is zero, and so is the moment:

p = (−Ne)(0) + (2Ne)(d) + (−Ne)(2d) = 0.

Between the first two sheets the field is −Ne/ε, so the potential rises by Ned/ε. Between the last two it is +Ne/ε, and the potential falls by the same amount. There is a bump inside and no change of level outside. With N = 5×10¹³ cm⁻², d = 0.20 nm and one uniform relative permittivity of 6, the bump is 0.30 V high and the step is zero. The cancellation needs the same permittivity in both gaps: if the second gap had the HfO2 value of 20, the potential would fall by only 0.09 V and a step of +0.21 V would remain, a case covered by equation (5) below.

**Q:** So what does the simplest dipole give?

**A:** Two sheets: +Ne at z = 0 and −Ne at z = d. I put the positive sheet on the SiO2 side because that sign lowers the flat-band voltage, as lanthanum does. The moment is

p = (+Ne)(0) + (−Ne)(d) = −Ned,

so

ΔV = −Ned/ε.  (3)

If the sheets are smeared out, each contributes its charge times its mean position. In a uniform permittivity the widths drop out, and d becomes the distance between the two centroids. They do not drop out once the tails reach into regions of different permittivity; equation (5) below covers that case.

For rough numbers take N = 5×10¹³ cm⁻², d = 0.20 nm and a relative permittivity of 6 in the layer. Each sheet carries 8.01 µC/cm², or 0.0801 C/m². Then

ΔV = −(0.0801 C/m²)(0.20×10⁻⁹ m)/(6 × 8.854×10⁻¹² F/m) = −0.30 V.

The plane-averaged inner field has magnitude Ne/ε = 15.1 MV/cm. Multiplied by 0.20 nm it gives the same 0.30 V. That is the contribution you wanted to neglect.

**Q:** Which way do the bands move?

**A:** An electron has charge −e, so its electrostatic energy is −eV, and its levels shift by

−eΔV = +0.30 eV

on the gate side relative to the silicon side. To turn this into a band offset you need one more ingredient. Let c be the conduction-band edge of a material measured from the mean electrostatic energy in its own bulk. Then the edge lies at c − eV, and

E_c(HfO2) − E_c(SiO2) = c(HfO2) − c(SiO2) − eΔV_total.  (4)

The difference of the c values comes from the two bulk materials alone, for a fixed description of the ion cores. Changing that description, for example the pseudopotential, shifts the mean potential and so moves c and ΔV_total together; only their combination in (4) is independent of the choice. Thus a zero potential step does not mean a zero band offset either. ΔV_total contains every dipole at the interface, including the one already present without lanthanum. I assume that the added dipole leaves the rest unchanged.

Suppose that, before the addition, the HfO2 conduction band lies 1.60 eV below that of SiO2 and 1.50 eV above that of silicon, both rough values. Afterwards the first offset is −1.60 + 0.30 = −1.30 eV, and at flat band the HfO2 barrier seen from silicon is 1.80 eV.

**Q:** You divided by the permittivity. But the polarization of the oxide is itself a neutral charge distribution. By my old logic it should not matter at all.

**A:** It is a second example of the same point. The polarization is P = (ε − ε0)E, and its charge density is −dP/dz. Because P vanishes outside the layer, the net polarization charge is zero. Its moment is not:

−∫ z (dP/dz) dz = −[zP] + ∫ P dz = (ε − ε0) ∫ E dz = −(ε − ε0)ΔV.

The boundary term vanishes with P, and the last equality uses ∫E dz = −ΔV. Add the moment of the placed charge, p = εΔV:

p_total = εΔV − (ε − ε0)ΔV = ε0ΔV.

So you may use the total charge with ε0, or the placed charge with ε, and get the same step. Mixing the two is an error: the placed charge with ε0 would give −1.81 V here, six times too much.

**Q:** The permittivity surely changes across an interface between SiO2 and HfO2.

**A:** Then each charge must be weighted by a dielectric path length in place of z. Define s(z) by ds/dz = 1/ε(z). Since E = Q/ε,

ΔV = −∫ Q (ds/dz) dz = −[Qs] + ∫ ρs dz = ∫ ρs dz,  (5)

where the bracket vanishes because Q = 0 on both sides of a neutral layer. For uniform ε, s = z/ε plus a constant. The constant drops out by neutrality, and (2) returns.

**Q:** I have another worry. The lanthanum ions are separate charges, not uniform sheets, and the field of a single dipole dies away with distance. Why does the step survive far from the interface?

**A:** Because the farther away you are, the more dipoles contribute. Let each pair have dipole moment m along z, let N be their density, and let them fill a disc of radius R in a uniform medium. On the axis at height H, a dipole at lateral distance r contributes mH/[4πε(r² + H²)^{3/2}]. Summing over rings of area 2πr dr gives

V(H) = (NmH/2ε) ∫_0^R r dr/(r² + H²)^{3/2}
= (NmH/2ε) [1/H − 1/√(R² + H²)]
= (Nm/2ε) [1 − H/√(R² + H²)].

At −H the potential has the opposite sign, so the difference is

V(H) − V(−H) = (Nm/ε) [1 − H/√(R² + H²)].  (6)

For R much larger than H the bracket tends to 1 and the full step appears, since Nm is the dipole per area p. For H much larger than R the bracket tends to R²/(2H²). A small patch therefore looks like one dipole from far away and has no lasting step. The planar result needs a layer that is wide compared with the distance at which you probe it.

A direct Coulomb sum over a square lattice of ion pairs shows this. With R = 250 nm and probes 5 nm on either side of the layer, the sum gives −0.2956 V. Equation (6) predicts −0.3016 × 0.9800 = −0.2956 V.

**Q:** And in a real crystal? The charge density oscillates throughout both materials. It is not confined to the interface.

**A:** Then the raw moment is useless. If ρ is the total charge, ρ = −ε0 d²V/dz², and integration by parts between cut-offs a and b gives

(1/ε0) ∫_a^b zρ dz = −[z dV/dz]_a^b + V(b) − V(a).

In the bulk dV/dz oscillates, and here it is multiplied by z, so the result depends on where you cut. In a model with a period of 0.5 nm and potential oscillations of amplitude 1 V on the left and 2 V on the right, moving the right cut-off through one period, from 5.0 to 5.5 nm, changes the raw value over a range of 264 V.

The cure is to average over one period first. Averaging and differentiation can be interchanged, so the averaged potential and charge still obey Poisson's equation. In each bulk the averaged charge is now zero. If the averaged charge left at the interface is also neutral, (2) applies with ε0. A polar stacking of alternating charged planes can leave a net charge there, and then the averaged potential has a slope as in (1). In the model, the averaged moment returns −0.302 V, the step that was put in. If the two crystals have different periods, average once with each; a constant left by the first average is unchanged by the second.

**Q:** Back to my measurement. How would I tell a dipole from ordinary fixed charge?

**A:** Flat band means that the field in the silicon is zero. Starting from there, εE at any point in the oxides equals the charge already passed. A sheet of charge σ_i at z_i therefore contributes to the field from z_i up to the gate. Adding the sheets, the flat-band shift relative to a stack without interface charge is

ΔV_FB = −Σ_i σ_i ∫_{z_i}^{gate} dz/ε(z).  (7)

For the dipole, the two sheets have opposite charge, so their paths cancel except for the distance between them. That leaves −Ned/ε, whatever the SiO2 thickness. For net charge at the silicon surface, the path includes all the SiO2, and the shift grows with its thickness.

Keep the HfO2 at 2.0 nm, with relative permittivity 20, and take 3.9 for SiO2. Compare the dipole with a net positive charge of 5×10¹¹ cm⁻², which is 1% of one dipole sheet:

SiO2 1 nm: dipole −302 mV; net charge at Si −35 mV
SiO2 2 nm: dipole −302 mV; net charge at Si −58 mV
SiO2 4 nm: dipole −302 mV; net charge at Si −105 mV

The slope of the second series is −σ/ε(SiO2) = −23.2 mV per nm. With both present, a plot of the shift against SiO2 thickness is a straight line. Its slope returns the charge at the silicon surface, 5.0×10¹¹ cm⁻². Charge above the SiO2 does not enter the slope, and a fixed charge density spread through the SiO2 bends the line.

**Q:** So the intercept is the dipole?

**A:** Not quite. In this example the intercept is −314 mV, while the dipole gives −302 mV. The other 12 mV come from the field of the net charge in the dipole layer and the HfO2, whose thicknesses were held fixed.

There is also an impostor. Put the same net charge at the HfO2 edge of the dipole layer. Its path to the gate is then the HfO2 alone, and its shift is −9.0 mV for every SiO2 thickness. A constant shift is thus what a dipole gives, but it does not prove a dipole. By (7), varying the HfO2 thickness separates the two, provided the charges stay the same: the impostor's shift grows in proportion to that thickness, and the dipole's does not. A shift independent of both thicknesses still does not locate the dipole: a dipole, or a charge at a fixed small distance, at the HfO2/metal face behaves the same way. You also need a reference stack with the same gate metal, because the work-function difference enters the measured intercept too.

**Q:** Does −0.30 V describe my actual lanthanum interface?

**A:** It has the right sign and a reasonable size: lanthanum in such stacks lowers the effective work function by roughly some tenths of an electronvolt. But N, d and the permittivity were rough choices, and two ideal sheets are a simplified picture of the bonding there. The weakest assumption is a bulk-like permittivity inside a layer about one bond long. With the SiO2 value the step would be −0.46 V, and with the HfO2 value −0.09 V. These show the sensitivity and are not strict bounds. At best a measured shift gives you the weighted moment in (5), which is p/ε for a uniform permittivity; it does not give N, d and ε separately.

**Q:** You also found 15 MV/cm inside. Shouldn't the layer break down?

**A:** That field is above the roughly 10 MV/cm at which bulk SiO2 breaks down, but the comparison is not a direct one. It is a lateral average: for point-ion pairs on a square lattice, the field midway between the two planes is about 3 MV/cm at the centre of a cell and several hundred MV/cm on the axis of a pair, and it exceeds 10 MV/cm on only about a fifth of the area. Crossing the layer changes an electron's energy by only 0.30 eV, while the gaps are roughly 6 eV in HfO2 and 9 eV in SiO2. The layer's field alone cannot give an electron the energy to lift another across the gap. This does not rule out other kinds of damage, and the very large field close to each pair is a further reason to distrust a linear permittivity.

**Q:** And the graininess of the ions? One nanometre of SiO2 is less than their spacing.

**A:** The spacing on a square lattice is 1/√N = 1.41 nm, so the silicon does not see a perfectly uniform step. Consider the silicon surface 1.0 nm from the nearer sheet, hence z = 1.1 nm from the centre of the pairs. For a square lattice in a uniform medium of relative permittivity 6, the potential there differs by 9.5 mV between a point facing a pair and one facing the centre of a lattice cell.

Random positions are worse. For independently placed pairs, the variance of the potential is N times the integral of the squared single-pair potential. With the point-dipole form and m = ed,

variance = N (mz/4πε)² ∫_0^∞ 2πr dr/(r² + z²)³
= N (mz/4πε)² × π/(2z⁴)
= Nm²/(32πε²z²).

Since |ΔV| = Nm/ε, the root-mean-square variation is

δV = |ΔV|/(z√(32πN)).  (8)

This gives 38.7 mV, and sampling 6000 random arrangements of finite pairs also gives 38.7 mV. Both estimates use one uniform permittivity and no electrodes. The corrections pull in opposite directions. A grounded gate, or the high permittivity of HfO2, moves more of the step onto the silicon side and raises the spread (taken one at a time, to about 44 mV for the gate and 56 mV for a thick HfO2 layer), while the higher permittivity of silicon lowers it (to about 26 mV on its own). With the layer sequence of this stack, a grounded gate and silicon treated as a dielectric without free carriers, the random spread stays near 37 mV and the ordered ripple falls to about 7 mV. The lateral mean still obeys (2); the graininess spreads the local values around it.

**Q:** Does temperature matter, or tunnelling?

**A:** For the step, temperature is minor if the ions stay in place. A permittivity rising by an assumed 10⁻⁴ per kelvin changes by 0.6% over 60 K and reduces the step by 1.8 mV.

Tunnelling concerns the leakage current. At flat band the HfO2 barrier rises from 1.50 to 1.80 eV. Let φ be the height of the barrier top above the electron's energy, and take these two values for it. In a barrier of thickness t, with effective mass m*, an electron wave decays as exp(−κz) with κ = √(2m*φ)/ħ, so the transmission changes by about exp[−2t(κ_after − κ_before)]. For 2.0 nm of HfO2 and a mass of 0.2 electron masses this factor is 0.34. Matching the waves at both faces of the HfO2, treated as a barrier on its own with the same two values of φ, an electron kinetic energy of 0.1 eV outside it and the same mass everywhere, gives 0.29; the exponential leaves out a prefactor that also depends on the barrier height. So a neutral layer 0.2 nm thick cuts the transmission of the HfO2 to about a third in this model. The mass is a rough value: the exponential factor is 0.47 for 0.1 and 0.22 for 0.4 electron masses. The comparison is also made with both stacks at flat band, where neither oxide carries a field outside the layer. At the same gate voltage the 0.30 V must instead drop across the oxides and the silicon. Take electron inversion on p-type silicon with 1 nm of SiO2. If the oxides took all of the step, the SiO2 field would rise by 2 MV/cm (0.30 V over an equivalent oxide thickness of 1.5 nm). In strong inversion, with 5×10¹² to 10¹³ electrons per cm², the quantized inversion layer takes about a fifth to a quarter of it, so the rise is nearer 1.5 MV/cm; at 10¹² cm⁻² the silicon takes about a third, and near threshold about half. The extra drop across the SiO2 tilts that barrier and, more importantly, pulls the HfO2 edge behind it back down. In the exponential estimate, with a rough SiO2 mass of 0.5, the transmission of the whole stack returns to within about 10% of its value without the dipole for 10¹² to 10¹³ electrons per cm², and to 0.6–0.8 of it near threshold. Because the inversion layer then holds more electrons, the current can even be larger. The factor of a third is therefore not a prediction for leakage at fixed gate voltage. Nor is it one at flat band in general. It is a transmission at a fixed energy relative to the silicon bands, and at flat band the gate Fermi level lies 0.30 eV higher against those bands. The current follows the third when the electrons come from n-type silicon and the gate Fermi level lies well below that of the silicon. On p-type silicon they come from the gate. If the gate Fermi level stays below the silicon conduction-band edge, their supply there grows by exp(0.30 eV/kT), about 10⁵ at room temperature, so this current rises by orders of magnitude. The HfO2 barrier for holes falls by the same 0.30 eV.

**Q:** Then my mistake was to treat "no field outside" as "no difference between the outsides".

**A:** Yes. Zero net charge tells you that if the potential is level on one side, as at flat band, it is level on the other. To learn whether the levels agree, you must ask where the charge sits. The main values for this stack are in the numerical output below.

Numbers as computed

```
INPUTS (rough typical values)
pair density: 5.0e+13 cm^-2
charge separation: 0.20 nm
relative permittivity, dipole layer: 6.0
relative permittivity, SiO2: 3.9
relative permittivity, HfO2: 20.0
HfO2 thickness: 2.0 nm
DOUBLE LAYER
charge of each sheet: 8.01 uC/cm^2
first moment: -1.602 uC/cm^2 nm
inner field: 15.1 MV/cm
step from formula: -0.3016 V
step from Poisson solver: -0.3016 V
electron energy step: +0.3016 eV
step without dielectric screening: -1.810 V
triple layer, inner peak: 0.3016 V
triple layer, step size: 0.0000 V
Coulomb lattice sum, step: -0.2956 V
  disc radius 250 nm, probes at +-5 nm
  finite-disc factor: 0.9800
CRYSTAL MODEL (period 0.5 nm, ripple 1 V left, 2 V right)
step from averaged moment: -0.302 V
spread of raw moment with cut-off: 264 V
BAND EDGES
HfO2 barrier above Si, before: 1.50 eV
HfO2 barrier above Si, after: 1.80 eV
Ec(HfO2)-Ec(SiO2), before: -1.60 eV
Ec(HfO2)-Ec(SiO2), after: -1.30 eV
FLAT-BAND SHIFTS in mV
net charge used: 5.0e+11 cm^-2
SiO2 nm | dipole | charge at Si | charge at HfO2 | dipole+Si
1 | -301.6 | -35.3 | -9.0 | -336.8
2 | -301.6 | -58.5 | -9.0 | -360.0
4 | -301.6 | -104.9 | -9.0 | -406.4
slope of last column: -23.2 mV/nm
net charge from slope: 5.00e+11 cm^-2
intercept of last column: -313.6 mV
NEGLECTED EFFECTS
step if layer had SiO2 permittivity: -0.464 V
step if layer had HfO2 permittivity: -0.090 V
pair spacing: 1.41 nm
ordered ripple at 1 nm, peak to valley: 9.5 mV
random rms at 1 nm, formula: 38.7 mV
random rms at 1 nm, sampled: 38.7 mV
tunnelling mass: 0.2 electron masses
HfO2 transmission ratio, exponential: 0.34
HfO2 transmission ratio, wave matching: 0.29
permittivity drift assumed: 1e-04 per K
step change for 60 K: 1.8 mV
rough bulk SiO2 breakdown field: 10 MV/cm
rough gaps HfO2, SiO2: 6, 9 eV
```
